# Dissolution Time of an Iron Disilicide Sphere in Silicon at 900 °C: a numerical check

```python
# Result under test: an isolated silicide sphere in iron-free silicon dissolves,
# when diffusion is the limit, in the time t0 = R0^2 Cp / (2 D Cs).
# R0: initial radius; Cp: iron atoms per volume of silicide; Cs: iron solubility
# in silicon; D: iron diffusivity; eps = Cs/(Cp-Cs).
# Corrections tested: starting transient, capillarity, interface rate, neighbours.
# Material inputs are rough values in line with published data at 900 C.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.special import erfc, expn

radius_nm = 20.0
radius_cm = radius_nm * 1e-7
temperature = 900.0 + const.zero_Celsius
solubility = 4.3e13          # cm^-3, rough
diffusivity = 1.5e-6         # cm^2/s, rough
iron_density = 2.7e22        # cm^-3 in beta iron disilicide, rough
silicon_density = 5.0e22     # cm^-3, rough
energy_solubility = 2.9      # eV, rough
energy_diffusion = 0.7       # eV, rough
gamma = 0.5                  # J/m^2, assumed interface energy
jump_nm = 0.235              # rough silicon bond length
neighbour_density = 1e7      # cm^-3, assumed

kT_J = const.k * temperature
kT_eV = kT_J / const.e
eps = solubility / (iron_density - solubility)
t0 = radius_cm**2 * iron_density / (2 * diffusivity * solubility)
iron_atoms = 4 * np.pi / 3 * radius_cm**3 * iron_density


def dissolve(ratio, outer, nodes=300):
    """Full moving-boundary diffusion problem; units R0 = D = Cs = 1.

    u = r*c on r = R + (outer-R)*s, with no flux through r = outer.
    The state holds u at all nodes but the surface, and w = R^2.
    Returns lifetime times 2*ratio, and w at half the steady-state lifetime.
    """
    stretch = np.arcsinh(outer)
    s = np.sinh(stretch * np.linspace(0, 1, nodes + 1)) / np.sinh(stretch)
    h = np.diff(s)
    left, right = h[:-1], h[1:]

    def rates(t, state):
        R = np.sqrt(max(state[-1], 1e-8))
        length = outer - R
        u = np.concatenate(([R], state[:-1]))
        d = np.diff(u) / h
        wall = (d[0] - (d[1] - d[0]) * h[0] / (h[0] + h[1])) / length
        w_rate = 2 * ratio * (wall - 1)
        R_rate = w_rate / (2 * R)
        first = (left * d[1:] + right * d[:-1]) / (left + right) / length
        second = 2 * (d[1:] - d[:-1]) / (left + right) / length**2
        out = np.empty_like(state)
        out[:-2] = second + (1 - s[1:-1]) * R_rate * first
        step = h[-1] * length
        out[-2] = 2 * (u[-2] - u[-1] + step * u[-1] / outer) / step**2
        out[-1] = w_rate
        return out

    def nearly_gone(t, state):
        return state[-1] - 1e-4
    nearly_gone.terminal = True

    # short-time solution around a sphere that has hardly shrunk
    t_start = 0.1
    w_start = 1 - 2 * ratio * (t_start + 2 * np.sqrt(t_start / np.pi))
    R_start = np.sqrt(w_start)
    y = (outer - R_start) * s[1:]
    u_start = R_start * erfc(y / (2 * np.sqrt(t_start)))
    life = 1 / (2 * ratio)
    sol = solve_ivp(rates, (t_start, 5 * life), np.append(u_start, w_start),
                    method="BDF", events=nearly_gone, rtol=1e-8, atol=1e-10)
    assert sol.status == 1
    end = sol.y[:, -1]
    t_end = sol.t[-1] - end[-1] / rates(sol.t[-1], end)[-1]
    # iron lost by the sphere must be found in the silicon
    R_end = np.sqrt(end[-1])
    r = R_end + (outer - R_end) * s
    found = trapezoid(r * np.append(R_end, end[:-1]), r)
    lost = (1 - R_end**3) / (3 * ratio)
    assert abs(found / lost - 1) < 0.01
    return t_end / life, np.interp(life / 2, sol.t, sol.y[-1])


# Main result at the example's own concentration ratio
full_ratio, w_half = dissolve(eps, 8 / np.sqrt(2 * eps))
assert abs(full_ratio - 1) < 1e-3
assert abs(w_half - 0.5) < 1e-3

# Leading transient correction, at a ratio where it can be resolved;
# the tolerance leaves room for the next order in the ratio
test_eps = 1e-6
test_ratio, _ = dissolve(test_eps, 8 / np.sqrt(2 * test_eps))
test_formula = np.sqrt(2 * test_eps / np.pi)
assert abs((1 - test_ratio) / test_formula - 1) < 0.10
transient = np.sqrt(2 * eps / np.pi)

# Neighbours: mean field against diffusion in a closed spherical cell
fill = neighbour_density * iron_atoms / solubility
cell_cm = (3 / (4 * np.pi * neighbour_density))**(1 / 3)
mean_field = quad(lambda x: 2 * x / (1 - fill * (1 - x**3)), 0, 1)[0]
cell_ratio, _ = dissolve(eps, cell_cm / radius_cm)
assert abs(cell_ratio / mean_field - 1) < 0.005

# Capillarity: surface energy released per iron atom, by differences
volume_per_iron = 1 / (iron_density * 1e6)


def surface_energy(n):
    return gamma * 4 * np.pi * (3 * n * volume_per_iron / (4 * np.pi))**(2 / 3)


lam = 2 * gamma * volume_per_iron / (kT_J * radius_nm * 1e-9)
released = surface_energy(iron_atoms + 0.5) - surface_energy(iron_atoms - 0.5)
assert abs(released / kT_J / lam - 1) < 1e-5


# Capillarity: time integration of the shrinking law against the closed form
def shrink(t, w):
    return [-np.exp(lam / np.sqrt(max(w[0], 5e-4)))]


def small(t, w):
    return w[0] - 1e-3


small.terminal = True
run = solve_ivp(shrink, (0, 2), [1.0], events=small, rtol=1e-9, atol=1e-11)
capillary = 2 * expn(3, lam)
assert run.status == 1 and abs(run.t[-1] - capillary) < 1e-4
capillary_double = 2 * expn(3, 2 * lam)


# Interface rate k = D/a: sum of shell and surface resistances
def resistance(R):
    return quad(lambda r: 1 / r**2, R, np.inf)[0] + jump_nm / R**2


integral = quad(lambda R: R**2 * resistance(R), 0, radius_nm)[0]
t_series = iron_density / (solubility * diffusivity) * integral * 1e-14
interface = 1 + 2 * jump_nm / radius_nm
assert abs(t_series / (t0 * interface) - 1) < 1e-5


def time_at(shift):
    energy = energy_solubility + energy_diffusion
    hot = temperature + shift
    return t0 * np.exp(energy * const.e / const.k * (1 / hot - 1 / temperature))


hold_cm3 = iron_atoms / solubility
hold_um = (3 * hold_cm3 / (4 * np.pi))**(1 / 3) * 1e4
# small difference between rounded densities, so only a rough figure;
# room-temperature lattice constants give about 6 %
mismatch = (2 / silicon_density) * iron_density - 1

print(f"Initial radius R0: {radius_nm:.0f} nm")
print(f"Temperature: {temperature:.2f} K")
print(f"Thermal energy kT: {kT_eV:.4f} eV")
print(f"Iron solubility Cs (rough input): {solubility:.1e} cm^-3")
print(f"Iron diffusivity D (rough input): {diffusivity:.1e} cm^2/s")
print(f"Iron density in silicide Cp (rough input): {iron_density:.1e} cm^-3")
print(f"Ratio eps = Cs/(Cp-Cs): {eps:.3e}")
print(f"Product D*Cs: {diffusivity * solubility:.3e} cm^-1 s^-1")
print(f"Dissolution time t0: {t0:.0f} s")
print(f"Dissolution time t0: {t0 / 60:.1f} min")
print(f"Full diffusion solution, time / t0: {full_ratio:.5f}")
print(f"Radius at t0/2, formula: {radius_nm / np.sqrt(2):.2f} nm")
print(f"Radius at t0/2, full solution: {radius_nm * np.sqrt(w_half):.2f} nm")
print(f"Iron dissolved at t0/2: {100 * (1 - 2**-1.5):.1f} %")
print(f"Iron atoms in the sphere: {iron_atoms:.2e}")
print(f"Initial loss rate: {4*np.pi*diffusivity*solubility*radius_cm:.0f} atoms/s")
print(f"Time R0^2/D to build the near profile: {radius_cm**2/diffusivity:.1e} s")
print(f"Diffusion length sqrt(D*t0): {np.sqrt(diffusivity * t0) * 1e4:.0f} um")
print(f"Transient shortening, example: {100 * transient:.4f} %")
print(f"Transient test ratio eps: {test_eps:.0e}")
print(f"Transient test, formula: {100 * test_formula:.4f} %")
print(f"Transient test, full solution: {100 * (1 - test_ratio):.4f} %")
print(f"Assumed interface energy: {gamma:.1f} J/m^2")
print(f"Capillary parameter lambda: {lam:.4f}")
print(f"Solubility rise at R0: {100 * (np.exp(lam) - 1):.1f} %")
print(f"Time factor with capillarity: {capillary:.3f}")
print(f"Time with capillarity: {t0 * capillary:.0f} s")
print(f"Doubled interface energy: {2 * gamma:.1f} J/m^2")
print(f"Time with doubled interface energy: {t0 * capillary_double:.0f} s")
print(f"Jump length a (rough input): {jump_nm:.3f} nm")
print(f"Diffusion velocity D/R0: {diffusivity / radius_cm:.2f} cm/s")
print(f"Interface velocity k = D/a: {diffusivity / (jump_nm * 1e-7):.0f} cm/s")
print(f"Lengthening for k = D/a: {100 * (interface - 1):.2f} %")
print(f"k that lengthens t0 by 10 %: {20 * diffusivity / radius_cm:.0f} cm/s")
print(f"Silicon volume that holds the iron: {hold_cm3:.2e} cm^3")
print(f"Radius of that volume: {hold_um:.1f} um")
print(f"Largest density for full dissolution (without capillarity): {1 / hold_cm3:.2e} cm^-3")
print(f"Assumed neighbour density N: {neighbour_density:.0e} cm^-3")
print(f"Filling phi at that density: {fill:.3f}")
print(f"Cell radius at that density: {cell_cm * 1e4:.1f} um")
print(f"Time factor with neighbours, mean field: {mean_field:.4f}")
print(f"Time factor with neighbours, full solution: {cell_ratio:.4f}")
print(f"Activation energy of Cs (rough input): {energy_solubility:.1f} eV")
print(f"Activation energy of D (rough input): {energy_diffusion:.1f} eV")
print(f"Time if 10 K colder: {time_at(-10):.0f} s")
print(f"Time if 10 K hotter: {time_at(10):.0f} s")
print(f"Time if D*Cs is 1.5 times larger: {t0 / 1.5:.0f} s")
print(f"Time if D*Cs is 1.5 times smaller: {t0 * 1.5:.0f} s")
print(f"Silicon atomic density (rough input): {silicon_density:.1e} cm^-3")
print(f"Volume of 2 Si over silicide per Fe, excess (from rounded densities): {100 * mismatch:.0f} %")
print("PASS")
```

It prints:

```
Initial radius R0: 20 nm
Temperature: 1173.15 K
Thermal energy kT: 0.1011 eV
Iron solubility Cs (rough input): 4.3e+13 cm^-3
Iron diffusivity D (rough input): 1.5e-06 cm^2/s
Iron density in silicide Cp (rough input): 2.7e+22 cm^-3
Ratio eps = Cs/(Cp-Cs): 1.593e-09
Product D*Cs: 6.450e+07 cm^-1 s^-1
Dissolution time t0: 837 s
Dissolution time t0: 14.0 min
Full diffusion solution, time / t0: 0.99997
Radius at t0/2, formula: 14.14 nm
Radius at t0/2, full solution: 14.14 nm
Iron dissolved at t0/2: 64.6 %
Iron atoms in the sphere: 9.05e+05
Initial loss rate: 1621 atoms/s
Time R0^2/D to build the near profile: 2.7e-06 s
Diffusion length sqrt(D*t0): 354 um
Transient shortening, example: 0.0032 %
Transient test ratio eps: 1e-06
Transient test, formula: 0.0798 %
Transient test, full solution: 0.0797 %
Assumed interface energy: 0.5 J/m^2
Capillary parameter lambda: 0.1143
Solubility rise at R0: 12.1 %
Time factor with capillarity: 0.812
Time with capillarity: 680 s
Doubled interface energy: 1.0 J/m^2
Time with doubled interface energy: 563 s
Jump length a (rough input): 0.235 nm
Diffusion velocity D/R0: 0.75 cm/s
Interface velocity k = D/a: 64 cm/s
Lengthening for k = D/a: 2.35 %
k that lengthens t0 by 10 %: 15 cm/s
Silicon volume that holds the iron: 2.10e-08 cm^3
Radius of that volume: 17.1 um
Largest density for full dissolution (without capillarity): 4.75e+07 cm^-3
Assumed neighbour density N: 1e+07 cm^-3
Filling phi at that density: 0.210
Cell radius at that density: 28.8 um
Time factor with neighbours, mean field: 1.1504
Time factor with neighbours, full solution: 1.1494
Activation energy of Cs (rough input): 2.9 eV
Activation energy of D (rough input): 0.7 eV
Time if 10 K colder: 1137 s
Time if 10 K hotter: 620 s
Time if D*Cs is 1.5 times larger: 558 s
Time if D*Cs is 1.5 times smaller: 1256 s
Silicon atomic density (rough input): 5.0e+22 cm^-3
Volume of 2 Si over silicide per Fe, excess (from rounded densities): 8 %
PASS
```
